# Spin-pairing stabilization of 4f shells by two derivations: test program

```python
"""
Result under test: in 4f^q the mean Coulomb energy of all states of spin S is
    E(S) = E_av - D*[S(S+1) - <S(S+1)>],
so that maximum spin is stabilized by P(q) = -(4/13) q(q-1) D for q <= 7.
Symbols: q = number of 4f electrons; E_av, <...> = averages over all states
of 4f^q; D = spin-pairing parameter, E(S-1)-E(S) = 2 D S;
F0, F2, F4, F6 = Slater integrals; zeta = spin-orbit constant.
Energies are in eV. Spin orbitals 0..6 are spin up, 7..13 spin down,
each with m = -3..3.
"""
from fractions import Fraction
from itertools import combinations
from math import comb
import numpy as np
from scipy import constants
from sympy.physics.wigner import gaunt, wigner_3j

# ---------- inputs: round values of rough typical size ----------
F = {0: 20.0, 2: 11.0, 4: 8.0, 6: 5.5}
zeta = 0.16
divalent_D_ratio = 0.90      # D of divalent ion / D of trivalent ion
covalent_reduction = 0.03    # fractional loss of D in a complex
ligand_splitting = 0.05      # total ligand-field splitting
average_step = 0.4           # change of mean attachment energy per element
source_temperature = 470.0   # K

# ---------- Coulomb integrals from angular integrals ----------
ms = range(-3, 4)
V = np.zeros((7, 7, 7, 7))   # <ab|1/r12|cd>
ang = {}
for k in F:
    c = np.zeros((7, 7))
    for a in ms:
        for b in ms:
            if abs(a - b) <= k:
                g = float(gaunt(3, k, 3, -a, a - b, b))
                c[a + 3, b + 3] = (-1)**a * g * np.sqrt(4*np.pi/(2*k + 1))
    ang[k] = c
for a in range(7):
    for b in range(7):
        for c_ in range(7):
            d = a + b - c_
            if 0 <= d < 7:
                V[a, b, c_, d] = sum(F[k]*ang[k][c_, a]*ang[k][b, d]
                                     for k in F)


def pair_element(p, r, s, t):
    """Antisymmetrized Coulomb element <pr||st> over spin orbitals."""
    value = 0.0
    if p//7 == s//7 and r//7 == t//7:
        value += V[p % 7, r % 7, s % 7, t % 7]
    if p//7 == t//7 and r//7 == s//7:
        value -= V[p % 7, r % 7, t % 7, s % 7]
    return value


pairs = list(combinations(range(14), 2))
two_body = {}
for s, t in pairs:
    row = [(p, r, pair_element(p, r, s, t)) for p, r in pairs]
    two_body[s, t] = [x for x in row if abs(x[2]) > 1e-13]
diag_pair = np.zeros((14, 14))
for p, r in pairs:
    diag_pair[p, r] = diag_pair[r, p] = pair_element(p, r, p, r)

# ---------- D from the derived formula ----------
weight = {}
for k in (2, 4, 6):
    w = wigner_3j(3, k, 3, 0, 0, 0)**2
    weight[k] = Fraction(int(w.p), int(w.q))
X = sum(float(weight[k])*F[k] for k in weight)
D = 49/48*X


def pairing(q):
    """Derived stabilization in units of D, both halves of the shell."""
    n = min(q, 14 - q)
    return -Fraction(4, 13)*n*(n - 1)


# ---------- mean spin product of an electron pair, explicit sum ----------
spin = [np.array([[0, 1], [1, 0]])/2, np.array([[0, -1j], [1j, 0]])/2,
        np.array([[1, 0], [0, -1]])/2]
spin14 = [np.kron(s, np.eye(7)) for s in spin]
mean_ss = sum((s[p, p]*s[r, r] - s[p, r]*s[r, p]).real
              for s in spin14 for p, r in pairs)/len(pairs)
assert abs(mean_ss + 3/52) < 1e-12

# ---------- all spin barycentres by enumeration ----------
mean_S2, max_S2, E_average, barycentre = {}, {}, {}, {}
largest_error = 0.0
number_checked = 0
for q in range(15):
    dets = list(combinations(range(14), q))
    occ = np.zeros((len(dets), 14))
    for i, det in enumerate(dets):
        occ[i, list(det)] = 1
    energy = 0.5*np.einsum('ip,pr,ir->i', occ, diag_pair, occ, optimize=True)
    twoM = np.rint(occ[:, :7].sum(1) - occ[:, 7:].sum(1)).astype(int)
    E_average[q] = energy.mean()
    total = Fraction(0)
    for twoS in range(q % 2, min(q, 14 - q) + 1, 2):
        here, above = twoM == twoS, twoM == twoS + 2
        count = int(here.sum() - above.sum())
        S2 = Fraction(twoS*(twoS + 2), 4)
        total += count*(twoS + 1)*S2
        barycentre[q, twoS] = (energy[here].sum()
                               - energy[above].sum())/count
        max_S2[q] = S2
    mean_S2[q] = total/comb(14, q)
    assert mean_S2[q] == Fraction(3*q*(14 - q), 52)
    assert mean_S2[q] - max_S2[q] == pairing(q)
    for twoS in range(q % 2, min(q, 14 - q) + 1, 2):
        law = E_average[q] - D*(twoS*(twoS + 2)/4 - float(mean_S2[q]))
        largest_error = max(largest_error, abs(law - barycentre[q, twoS]))
        number_checked += 1
assert largest_error < 1e-8
singlet, triplet = barycentre[2, 0], barycentre[2, 2]
assert abs((singlet - triplet)/2 - D) < 1e-10
assert abs((E_average[2] - triplet) - 8/13*D) < 1e-10

# ---------- ground levels by diagonalization ----------
l_plus = np.zeros((7, 7))
for m in range(-3, 3):
    l_plus[m + 4, m + 3] = np.sqrt(12 - m*(m + 1))
s_plus = np.array([[0, 1], [0, 0]])
ladder = np.kron(s_plus.T, l_plus)
one_body = (np.kron(np.diag([0.5, -0.5]), np.diag(np.arange(-3, 4)))
            + 0.5*(ladder + ladder.T))       # l.s for one electron


def act(state, orbitals, create):
    """Apply a string of operators; return the new state and its sign."""
    sign = 1
    for orb, make in zip(orbitals, create):
        filled = (state >> orb) & 1
        if filled == make:
            return None, 0
        if (state & ((1 << orb) - 1)).bit_count() % 2:
            sign = -sign
        state ^= 1 << orb
    return state, sign


def matrices(q):
    """Coulomb and l.s matrices for the lowest non-negative M_J."""
    basis = []
    for det in combinations(range(14), q):
        twoMJ = sum(2*(p % 7 - 3) + (1 if p < 7 else -1) for p in det)
        if twoMJ == q % 2:
            basis.append(det)
    index = {sum(1 << p for p in det): i for i, det in enumerate(basis)}
    coulomb = np.zeros((len(basis), len(basis)))
    spin_orbit = np.zeros_like(coulomb)
    for det in basis:
        state = sum(1 << p for p in det)
        col = index[state]
        for s, t in combinations(det, 2):
            for p, r, value in two_body[s, t]:
                new, sign = act(state, (s, t, r, p), (0, 0, 1, 1))
                if sign:
                    coulomb[index[new], col] += sign*value
        for s in det:
            for p in np.nonzero(one_body[:, s])[0]:
                new, sign = act(state, (s, int(p)), (0, 1))
                if sign:
                    spin_orbit[index[new], col] += sign*one_body[p, s]
    assert np.allclose(coulomb, coulomb.T)
    assert np.allclose(spin_orbit, spin_orbit.T)
    return coulomb, spin_orbit


P = {q: float(pairing(q))*D for q in range(15)}
orbital_shift, so_shift, so_slope = {}, {}, {}
for q in range(1, 9):
    coulomb, spin_orbit = matrices(q)
    ground = np.linalg.eigvalsh(coulomb)[0]
    orbital_shift[q] = ground - E_average[q] - P[q]
    so_shift[q] = np.linalg.eigvalsh(coulomb + zeta*spin_orbit)[0] - ground
    if q in (6, 8):
        tiny = 1e-4
        so_slope[q] = (np.linalg.eigvalsh(coulomb + tiny*spin_orbit)[0]
                       - ground)/tiny
for q in (1, 6, 7, 8):       # only one term of maximum spin
    assert abs(orbital_shift[q]) < 1e-8
for q in (2, 3, 4, 5):       # several terms of maximum spin
    assert orbital_shift[q] < -0.01
assert abs(so_slope[6] + 2.0) < 5e-3     # first order: -2 zeta
assert abs(so_slope[8] + 1.5) < 5e-3     # first order: -3/2 zeta

# ---------- seventh and eighth electron ----------
# Steps are taken from the enumerated barycentres, then compared.
gain = {q: barycentre[q, min(q, 14 - q)] - E_average[q] for q in range(15)}
for q in range(14):
    slope = -8/13*q if q <= 6 else 8/13*(13 - q)
    assert abs(gain[q + 1] - gain[q] - slope*D) < 1e-8
step7, step8 = gain[7] - gain[6], gain[8] - gain[7]
break_at_half = step8 + 8/13*7*D
assert abs(break_at_half - 8*D) < 1e-8
so7, so8 = so_shift[7] - so_shift[6], so_shift[8] - so_shift[7]
low7 = divalent_D_ratio*P[7] - P[6]
low8 = divalent_D_ratio*P[8] - P[7]
assert abs((low8 - low7)/(step8 - step7) - 1) < 0.1
kT = constants.k*source_temperature/constants.e
to_kJ = constants.e*constants.N_A/1000

# ---------- output ----------
print("Input F0, F2, F4, F6 (eV):", F[0], F[2], F[4], F[6])
print("Squared 3j weights k=2,4,6:", *[str(weight[k]) for k in weight])
print(f"X = {X:.5f} eV, D = {D:.4f} eV")
print(f"f2 singlet minus triplet barycentre = {singlet-triplet:.4f} eV")
print(f"Mean s1.s2 of a pair = {mean_ss:.6f}")
print(f"Spin barycentres checked: {number_checked}")
print(f"Largest deviation from law = {largest_error:.1e} eV")
print("q | max S(S+1) | mean S(S+1) | P/D | P (eV)")
for q in range(9):
    print(f"{q} | {max_S2[q]} | {mean_S2[q]} | {pairing(q)} = "
          f"{float(pairing(q)):.4f} | {P[q]:.3f}")
print(f"P(7) = {P[7]*to_kJ:.0f} kJ/mol")
print(f"Input zeta = {zeta} eV")
print("q | ground term below max-spin mean (eV) | spin-orbit shift (eV)")
for q in range(1, 9):
    print(f"{q} | {abs(min(orbital_shift[q], 0)):.3f} | {so_shift[q]:.3f}")
print(f"Spin-orbit slope / zeta: q=6 {so_slope[6]:.3f}, q=8 {so_slope[8]:.3f}")
print(f"Pairing change, 7th electron = {step7:.3f} eV")
print(f"Pairing change, 8th electron = {step8:.3f} eV")
print(f"Contrast 8th minus 7th = {step8-step7:.3f} eV")
print(f"Break from early line = {break_at_half:.3f} eV")
print(f"Spin-orbit part, 7th = {so7:.3f} eV, 8th = {so8:.3f} eV")
print(f"Input divalent/trivalent D ratio = {divalent_D_ratio}")
print(f"With lower divalent D: 7th = {low7:.3f} eV, 8th = {low8:.3f} eV")
print(f"Contrast with lower divalent D = {low8-low7:.3f} eV")
print(f"Input covalent reduction of D = {100*covalent_reduction:.0f} %")
print(f"Its effect on P(7) = {-covalent_reduction*P[7]:.3f} eV")
print(f"Input rough ligand-field splitting = {ligand_splitting} eV")
print(f"Input rough mean attachment change per element = {average_step} eV")
print(f"Thermal energy at {source_temperature:.0f} K = {kT:.4f} eV")
print("all good")
```

It prints:

```
Input F0, F2, F4, F6 (eV): 20.0 11.0 8.0 5.5
Squared 3j weights k=2,4,6: 4/105 2/77 100/3003
X = 0.80999 eV, D = 0.8269 eV
f2 singlet minus triplet barycentre = 1.6537 eV
Mean s1.s2 of a pair = -0.057692
Spin barycentres checked: 36
Largest deviation from law = 2.3e-13 eV
q | max S(S+1) | mean S(S+1) | P/D | P (eV)
0 | 0 | 0 | 0 = 0.0000 | 0.000
1 | 3/4 | 3/4 | 0 = 0.0000 | 0.000
2 | 2 | 18/13 | -8/13 = -0.6154 | -0.509
3 | 15/4 | 99/52 | -24/13 = -1.8462 | -1.527
4 | 6 | 30/13 | -48/13 = -3.6923 | -3.053
5 | 35/4 | 135/52 | -80/13 = -6.1538 | -5.088
6 | 12 | 36/13 | -120/13 = -9.2308 | -7.633
7 | 63/4 | 147/52 | -168/13 = -12.9231 | -10.686
8 | 12 | 36/13 | -120/13 = -9.2308 | -7.633
P(7) = -1031 kJ/mol
Input zeta = 0.16 eV
q | ground term below max-spin mean (eV) | spin-orbit shift (eV)
1 | 0.000 | -0.320
2 | 0.662 | -0.542
3 | 1.544 | -0.648
4 | 1.544 | -0.654
5 | 0.662 | -0.601
6 | 0.000 | -0.465
7 | 0.000 | -0.086
8 | 0.000 | -0.335
Spin-orbit slope / zeta: q=6 -2.001, q=8 -1.500
Pairing change, 7th electron = -3.053 eV
Pairing change, 8th electron = 3.053 eV
Contrast 8th minus 7th = 6.106 eV
Break from early line = 6.615 eV
Spin-orbit part, 7th = 0.379 eV, 8th = -0.249 eV
Input divalent/trivalent D ratio = 0.9
With lower divalent D: 7th = -1.984 eV, 8th = 3.816 eV
Contrast with lower divalent D = 5.801 eV
Input covalent reduction of D = 3 %
Its effect on P(7) = 0.321 eV
Input rough ligand-field splitting = 0.05 eV
Input rough mean attachment change per element = 0.4 eV
Thermal energy at 470 K = 0.0405 eV
all good
```
